# Zone-Boundary Small Representations by Central Extension and Plane-Wave Trace Assignment: verification in Python

```python
"""Small representations at zone-boundary points of the diamond structure.

Result under test: the small representations of k are the irreducible
representations of a finite central extension of the little co-group P, in which
the central generator acts as exp(2 pi i/g); plane-wave levels are assigned by
traces in which a wave q sent to Rq carries the phase exp(-i (Rq).v).
Symbols: {R|v} maps r to R r + v; omega(R,S) is the factor system;
g is the order of the roots of unity in omega; a is the cubic lattice constant.
Integer storage: translations in a/4, wave vectors in half units of 2 pi/a,
so that k.t/(2 pi) = (stored k).(stored t)/8.
"""
import itertools
import math
import numpy as np
from scipy.constants import hbar, m_e, e as q_e, k as k_B

rng = np.random.default_rng(7)
A_NM = 0.543                                  # rough silicon value
FORM = {3: -2.9, 8: 0.5, 11: 1.1}             # eV, rough silicon values
KIN = (hbar * 2 * np.pi / (A_NM * 1e-9))**2 / (2 * m_e) / q_e
ECUT, ECUT_BIG = 36, 50                       # in units of KIN
TAU = np.array([1, 1, 1])
ZERO = np.array([0, 0, 0])


def is_lattice(t):
    return bool(np.all(t % 2 == 0) and (t // 2).sum() % 2 == 0)


def is_reciprocal(h):
    return bool(np.all(h % 2 == 0) and len(set((h // 2) % 2)) == 1)


# All cubic rotations and the translation that makes each a crystal symmetry
OPS = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        OPS.append(np.diag(signs) @ np.eye(3, dtype=int)[list(perm)])
FIND = {tuple(R.ravel()): i for i, R in enumerate(OPS)}


def find(R):
    return FIND[tuple(np.array(R).ravel())]


V = []
for R in OPS:
    good = [v for v in (ZERO, TAU)
            if all(any(is_lattice(R @ x + v - y) for y in (ZERO, TAU))
                   for x in (ZERO, TAU))]
    assert len(good) == 1
    V.append(good[0])


def small_reps(k, v):
    """Characters from the class algebra of the central extension."""
    grp = [i for i, R in enumerate(OPS) if is_reciprocal(R @ k - k)]
    pos = {i: j for j, i in enumerate(grp)}
    n = len(grp)
    prod = np.zeros((n, n), int)
    eighth = np.zeros((n, n), int)
    for x, i in enumerate(grp):
        for y, j in enumerate(grp):
            m = find(OPS[i] @ OPS[j])
            t = v[i] + OPS[i] @ v[j] - v[m]
            assert is_lattice(t)
            prod[x, y] = pos[m]
            eighth[x, y] = (-(k @ t)) % 8
    g = 8 // math.gcd(8, *[int(z) for z in eighth.ravel()])
    expo = eighth * g // 8
    h = n * g
    table = np.zeros((h, h), int)
    for x in range(h):
        for y in range(h):
            i, j = x // g, y // g
            table[x, y] = prod[i, j] * g + (x % g + y % g + expo[i, j]) % g
    assert np.array_equal(table[table], table[:, table])      # associativity
    one = pos[find(np.eye(3, dtype=int))] * g
    assert np.array_equal(table[one], np.arange(h))
    inv = np.array([int(np.argmax(table[x] == one)) for x in range(h)])
    cls = -np.ones(h, int)
    reps = []
    for x in range(h):
        if cls[x] < 0:
            cls[[table[table[y, x], inv[y]] for y in range(h)]] = len(reps)
            reps.append(x)
    nc = len(reps)
    size = np.bincount(cls)
    const = np.zeros((nc, nc, nc))
    for t, z in enumerate(reps):
        for x in range(h):
            const[cls[x], cls[table[inv[x], z]], t] += 1
    vec = np.linalg.eig(np.einsum('r,rst->st', rng.normal(size=nc), const))[1]
    w = (vec / vec[cls[one]]).T
    dim = np.sqrt(h / np.sum(abs(w)**2 / size, axis=1))
    chi = dim[:, None] * w / size
    full = chi[:, cls]
    assert np.allclose(full @ full.conj().T / h, np.eye(nc), atol=1e-7)
    centre = full[:, one + 1 % g] / dim
    keep = abs(centre - np.exp(2j * np.pi / g)) < 1e-6
    plain = abs(centre - 1) < 1e-6
    return dict(k=k, grp=grp, pos=pos, n=n, g=g, order=h, nclass=nc, prod=prod,
                omega=np.exp(2j * np.pi * expo / g), chars=full[keep][:, ::g],
                dims=np.rint(dim[keep]).astype(int), ordinary=full[plain][:, ::g])


def clusters(energy, tol=1e-8):
    cuts = np.where(np.diff(energy) > tol)[0] + 1
    return np.split(np.arange(len(energy)), cuts)


def check_explicit_matrices(rep):
    """Build matrices from the twisted regular representation."""
    n, om, prod = rep['n'], rep['omega'], rep['prod']
    L = np.zeros((n, n, n), complex)
    for r in range(n):
        L[r, prod[r], np.arange(n)] = om[r]
    X = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    X = X + X.conj().T
    mean = sum(M @ X @ M.conj().T for M in L) / n
    energy, U = np.linalg.eigh(mean)
    found = np.zeros(len(rep['chars']), int)
    for c in clusters(energy):
        D = np.array([U[:, c].conj().T @ M @ U[:, c] for M in L])
        for r in range(n):
            assert np.allclose(D[r] @ D[r].conj().T, np.eye(len(c)), atol=1e-8)
            for s in range(n):
                assert np.allclose(D[r] @ D[s], om[r, s] * D[prod[r, s]], atol=1e-8)
        dist = abs(rep['chars'] - np.trace(D, axis1=1, axis2=2)).max(axis=1)
        assert dist.min() < 1e-6
        found[np.argmin(dist)] += 1
    assert np.array_equal(found, rep['dims'])     # each occurs d times


def indicator(rep):
    """Time-reversal test: 1 means no added degeneracy."""
    total = 0
    for i, R in enumerate(OPS):
        if is_reciprocal(R @ rep['k'] + rep['k']):
            m = find(R @ R)
            t = V[i] + R @ V[i] - V[m]
            total = total + np.exp(-2j * np.pi * (rep['k'] @ t) / 8) \
                * rep['chars'][:, rep['pos'][m]]
    return total / rep['n']


def basis(k, ecut):
    r = np.arange(-9, 10)
    G = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
    G = G[(G[:, 0] % 2 == G[:, 1] % 2) & (G[:, 1] % 2 == G[:, 2] % 2)]
    q = k + 2 * G
    return q[(q**2).sum(1) <= 4 * ecut]


def hamiltonian(q, form=FORM, antisym=0.0, nonlocal_s=0.0):
    """Two atoms, at 0 and (a/4)(1,1,1); antisym makes them unequal."""
    d = (q[:, None] - q[None]) // 2
    d2 = (d**2).sum(-1)
    phase = np.exp(-0.5j * np.pi * d.sum(-1))
    H = np.diag(KIN * (q**2).sum(1) / 4).astype(complex)
    for s, value in form.items():
        H += value * (d2 == s) * (1 + phase) / 2
    H += antisym * (d2 == 4) * (1 - phase) / 2
    f = np.exp(-(q**2).sum(1) / 16)
    return H + nonlocal_s * np.outer(f, f) * (1 + phase) / 2


def actions(q, rep):
    where = {tuple(x): i for i, x in enumerate(q)}
    out = []
    for i in rep['grp']:
        Rq = q @ OPS[i].T
        out.append((np.array([where[tuple(x)] for x in Rq]),
                    np.exp(-2j * np.pi * (Rq @ V[i]) / 8)))
    return out


def apply(act, c):
    out = np.empty(len(c), complex)
    out[act[0]] = act[1] * c
    return out


def traces(C, acts, with_phase=True):
    return np.array([np.sum(C[p].conj() * (ph[:, None] if with_phase else 1) * C)
                     for p, ph in acts])


def multiplicity(chars, tr):
    return chars.conj() @ tr / len(tr)


def assigned_levels(rep, names, count, **kw):
    q = basis(rep['k'], ECUT)
    energy, C = np.linalg.eigh(hamiltonian(q, **kw))
    acts = actions(q, rep)
    out = []
    for c in clusters(energy)[:count]:
        m = multiplicity(rep['chars'], traces(C[:, c], acts))
        assert np.allclose(m, np.rint(m.real), atol=1e-6)
        assert round(m.real.sum()) == 1
        out.append((energy[c].mean(), names[int(np.argmax(m.real))], len(c)))
    return out


K_X, K_W, K_L = np.array([0, 0, 2]), np.array([1, 2, 0]), np.array([1, 1, 1])
reps = {name: small_reps(k, V) for name, k in (('X', K_X), ('W', K_W), ('L', K_L))}
for name, rep in reps.items():
    check_explicit_matrices(rep)
    assert np.allclose(indicator(rep), 1, atol=1e-6)
    # operators: composition, commutation with H, and real-space definition
    q = basis(rep['k'], ECUT)
    H = hamiltonian(q)
    acts = actions(q, rep)
    c = rng.normal(size=len(q)) + 1j * rng.normal(size=len(q))
    r = rng.random(3)
    for x, i in enumerate(rep['grp']):
        Oc = apply(acts[x], c)
        assert np.allclose(H @ Oc, apply(acts[x], H @ c), atol=1e-8)
        back = OPS[i].T @ (r - V[i] / 4)
        assert abs(np.exp(1j * np.pi * (q @ back)) @ c
                   - np.exp(1j * np.pi * (q @ r)) @ Oc) < 1e-8
        for y in range(rep['n']):
            assert np.allclose(apply(acts[x], apply(acts[y], c)),
                               rep['omega'][x, y] * apply(acts[rep['prod'][x, y]], c))
    # every level of the finite basis must give whole-number multiplicities
    energy, C = np.linalg.eigh(H)
    states = 0
    for cl in clusters(energy):
        m = multiplicity(rep['chars'], traces(C[:, cl], acts))
        assert np.allclose(m, np.rint(m.real), atol=1e-5)
        states += int(np.rint(m.real) @ rep['dims'])
    assert states == len(q)

# Labels are defined by characters of chosen representatives
X, W = reps['X'], reps['W']
SHOW = {'E': np.eye(3, dtype=int), 'C2z': [[-1, 0, 0], [0, -1, 0], [0, 0, 1]],
        'm(y,x,z)': [[0, 1, 0], [1, 0, 0], [0, 0, 1]],
        'm(-y,-x,z)': [[0, -1, 0], [-1, 0, 0], [0, 0, 1]],
        'C2(y,x,-z)+tau': [[0, 1, 0], [1, 0, 0], [0, 0, -1]],
        'C2(-y,-x,-z)+tau': [[0, -1, 0], [-1, 0, 0], [0, 0, -1]]}
cols = [X['pos'][find(R)] for R in SHOW.values()]
x_names = []
for row in X['chars'].real:
    if row[cols[1]] > 0:
        x_names.append('X1' if row[cols[2]] > 0 else 'X2')
    else:
        x_names.append('X4' if row[cols[4]] < 0 else 'X3')
assert sorted(x_names) == ['X1', 'X2', 'X3', 'X4']
assert np.allclose((abs(X['chars'][:, cols])**2).sum(1), X['n'])  # rest vanish
s4 = W['pos'][find([[-1, 0, 0], [0, 0, 1], [0, -1, 0]])]
w_names = ['W1' if row[s4].real > 0 else 'W2' for row in W['chars']]
assert sorted(w_names) == ['W1', 'W2']

# Other representatives: characters change by exp(-i k.t) only
shift = [np.array([ZERO, [2, 2, 0], [0, 2, 2], [2, 0, 2]][j])
         for j in rng.integers(0, 4, len(OPS))]
shift[find(np.eye(3, dtype=int))] = ZERO
X_new = small_reps(K_X, [v + s for v, s in zip(V, shift)])
factor = np.array([np.exp(-2j * np.pi * (K_X @ shift[i]) / 8) for i in X['grp']])
assert np.any(abs(factor - 1) > 1)
for row in X['chars'] * factor:
    assert abs(X_new['chars'] - row).max(axis=1).min() < 1e-6


def gamma_top(ecut=ECUT, **kw):
    en = np.linalg.eigvalsh(hamiltonian(basis(ZERO, ecut), **kw))
    assert en[3] - en[1] < 1e-8 and en[4] - en[3] > 0.1
    return en[3]


top = gamma_top()
x_lev = assigned_levels(X, x_names, 7)
w_lev = assigned_levels(W, w_names, 4)
l_lev = assigned_levels(reps['L'], ['L'] * len(reps['L']['chars']), 7)
assert all(n == 2 for _, _, n in x_lev + w_lev)
assert any(n == 1 for _, _, n in l_lev)

# Cutoff convergence of all printed levels
conv = 0.0
top_big = gamma_top(ECUT_BIG)
for k, lev in ((K_X, x_lev), (K_W, w_lev)):
    big = np.linalg.eigvalsh(hamiltonian(basis(k, ECUT_BIG)))
    for j, (en, _, _) in enumerate(lev):
        conv = max(conv, abs((big[2 * j] - top_big) - (en - top)))
assert conv < 0.01

# Controls: no fractional phases; ordinary point-group characters
q = basis(K_X, ECUT)
energy, C = np.linalg.eigh(hamiltonian(q))
acts = actions(q, X)
no_phase = multiplicity(X['chars'], traces(C[:, 2:4], acts, False)).real
assert abs(no_phase - np.rint(no_phase)).max() > 0.1
ordinary = multiplicity(X['ordinary'], traces(C[:, :2], acts)).real
assert abs(ordinary - np.rint(ordinary)).max() > 0.1

# Unequal atoms: a pair splits exactly when its restriction is reducible
V_ODD = 0.02
odd = np.linalg.eigvalsh(hamiltonian(q, antisym=V_ODD))
rest = [j for j, i in enumerate(X['grp']) if not V[i].any()]
splits = []
for j, (_, name, _) in enumerate(x_lev):
    norm = (abs(X['chars'][x_names.index(name)][rest])**2).sum() / len(rest)
    splits.append(odd[2 * j + 1] - odd[2 * j])
    assert (splits[-1] > 1e-5) == (norm > 1.5)
    assert splits[-1] > 1e-5 or splits[-1] < 1e-9

# Free-electron shells at X
shells = {}
for s in (1, 2, 5):
    C0 = np.eye(len(q))[:, (q**2).sum(1) == 4 * s]
    m = multiplicity(X['chars'], traces(C0, acts))
    assert np.allclose(m, np.rint(m.real), atol=1e-6)
    shells[s] = ' + '.join(f'{round(m[x_names.index(nm)].real)} {nm}'
                           for nm in sorted(x_names)
                           if round(m[x_names.index(nm)].real))


# Neglected effects
def changed(**kw):
    new = assigned_levels(X, x_names, 3, **kw)
    assert [z[1] for z in new] == [z[1] for z in x_lev[:3]]
    t = gamma_top(**kw)
    return max(abs((a[0] - t) - (b[0] - top)) for a, b in zip(new, x_lev))


U2 = 6e-5                                     # nm^2 per axis, rough, 300 K
unit2 = (2 * np.pi / A_NM)**2
thermal = changed(form={s: f * np.exp(-s * unit2 * U2 / 2) for s, f in FORM.items()})
NONLOCAL = 0.5
nonlocal_shift = changed(nonlocal_s=NONLOCAL)
form_shift = max(changed(form={**FORM, s: FORM[s] + d})
                 for s in FORM for d in (-0.1, 0.1))
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spin_levels(k, lam):
    qs = basis(k, 20)
    d = (qs[:, None] - qs[None]) // 2
    S = (1 + np.exp(-0.5j * np.pi * d.sum(-1))) / 2
    cross = np.cross(qs[:, None] / 2, qs[None] / 2)
    H = np.kron(hamiltonian(qs), np.eye(2))
    for ax in range(3):
        H = H + np.kron(-1j * lam * cross[..., ax] * S, PAULI[ax])
    assert np.allclose(H, H.conj().T)
    return np.linalg.eigvalsh(H)


SO_TARGET = 0.04                              # eV, rough measured size
trial = spin_levels(ZERO, 1e-4)
lam = 1e-4 * SO_TARGET / (trial[7] - trial[2])
so_gamma = spin_levels(ZERO, lam)
assert so_gamma[7] - so_gamma[4] < 1e-8 and so_gamma[3] - so_gamma[2] < 1e-8
assert abs(so_gamma[7] - so_gamma[2] - SO_TARGET) < 0.05 * SO_TARGET
so_x, bare_x = spin_levels(K_X, lam)[:12], spin_levels(K_X, 0.0)[:12]
assert np.ptp(so_x.reshape(3, 4), axis=1).max() < 1e-8      # fourfold with spin
so_shift = abs(so_x - bare_x).max()

print(f'lattice constant: {A_NM} nm; kinetic unit (2 pi/a)^2: {KIN:.4f} eV')
print('form factors at squared lengths 3, 8, 11:', *FORM.values(), 'eV')
print(f'cutoff: {ECUT} kinetic units = {ECUT * KIN:.1f} eV; plane waves at X: {len(q)}')
for name, rep in reps.items():
    print(f"{name}: k = {tuple(float(z) for z in rep['k'] / 2)} 2pi/a, |P| = {rep['n']},"
          f" g = {rep['g']}, extension order {rep['order']},"
          f" classes {rep['nclass']}, small-rep dimensions {sorted(rep['dims'].tolist())}")
print('X character columns:', ', '.join(SHOW))
for nm in sorted(x_names):
    print(f'  {nm}:', *[int(round(z)) for z in X['chars'][x_names.index(nm)][cols].real])
for nm in sorted(w_names):
    z = W['chars'][w_names.index(nm)][s4]
    print(f'{nm}: character of S4 (-x,z,-y) = {z.real:+.3f} {z.imag:+.3f} i')
print('time-reversal indicator, all small reps at X, W, L:',
      *sorted({int(round(z.real)) for rep in reps.values() for z in indicator(rep)}))
for s, text in shells.items():
    print(f'free-electron shell |q|^2 = {s} at X ({s * KIN:.2f} eV): {text}')
print(f'valence top at Gamma, absolute model energy: {top:.4f} eV')
for j, (en, nm, n) in enumerate(x_lev):
    print(f'X level {j + 1}: {en - top:+.3f} eV from Gamma top, {nm}, degeneracy {n},'
          f' splitting for unequal atoms {1000 * splits[j]:.3f} meV')
for j, (en, nm, n) in enumerate(w_lev):
    print(f'W level {j + 1}: {en - top:+.3f} eV from Gamma top, {nm}, degeneracy {n}')
print(f'odd form factor used for unequal atoms: {1000 * V_ODD:.0f} meV')
print(f'largest shift, cutoff {ECUT} to {ECUT_BIG} units: {1000 * conv:.3f} meV')
print('X level 2 without fractional phases, multiplicities:',
      ', '.join(f'{nm} {no_phase[x_names.index(nm)]:.3f}' for nm in sorted(x_names)))
print('X level 1 with ordinary point-group characters, multiplicities:',
      *[f'{abs(z):.3f}' for z in sorted(ordinary, reverse=True)])
print(f'spin-orbit (lower cutoff, X shift not converged): Gamma splitting {1000 * (so_gamma[7] - so_gamma[2]):.1f} meV,'
      f' largest shift of X levels 1-3 {1000 * so_shift:.2f} meV')
print(f'thermal smearing, mean-square displacement {U2:.0e} nm^2:'
      f' largest shift {1000 * thermal:.1f} meV')
print(f'nonlocal s term of {NONLOCAL} eV: largest shift {1000 * nonlocal_shift:.0f} meV')
print(f'form factors changed by 0.1 eV: largest shift {1000 * form_shift:.0f} meV')
print(f'thermal energy at 300 K: {1000 * k_B * 300 / q_e:.1f} meV;'
      f' smallest spacing of X levels 1-7:'
      f' {min(b[0] - a[0] for a, b in zip(x_lev, x_lev[1:])):.3f} eV')
print('every check passed')
```

It prints:

```
lattice constant: 0.543 nm; kinetic unit (2 pi/a)^2: 5.1013 eV
form factors at squared lengths 3, 8, 11: -2.9 0.5 1.1 eV
cutoff: 36 kinetic units = 183.6 eV; plane waves at X: 222
X: k = (0.0, 0.0, 1.0) 2pi/a, |P| = 16, g = 2, extension order 32, classes 14, small-rep dimensions [2, 2, 2, 2]
W: k = (0.5, 1.0, 0.0) 2pi/a, |P| = 8, g = 4, extension order 32, classes 14, small-rep dimensions [2, 2]
L: k = (0.5, 0.5, 0.5) 2pi/a, |P| = 12, g = 1, extension order 12, classes 6, small-rep dimensions [1, 1, 1, 1, 2, 2]
X character columns: E, C2z, m(y,x,z), m(-y,-x,z), C2(y,x,-z)+tau, C2(-y,-x,-z)+tau
  X1: 2 2 2 2 0 0
  X2: 2 2 -2 -2 0 0
  X3: 2 -2 0 0 2 -2
  X4: 2 -2 0 0 -2 2
W1: character of S4 (-x,z,-y) = +1.000 +1.000 i
W2: character of S4 (-x,z,-y) = -1.000 -1.000 i
time-reversal indicator, all small reps at X, W, L: 1
free-electron shell |q|^2 = 1 at X (5.10 eV): 1 X1
free-electron shell |q|^2 = 2 at X (10.20 eV): 1 X1 + 1 X4
free-electron shell |q|^2 = 5 at X (25.51 eV): 1 X1 + 1 X2 + 1 X3 + 1 X4
valence top at Gamma, absolute model energy: 10.3990 eV
X level 1: -8.344 eV from Gamma top, X1, degeneracy 2, splitting for unequal atoms 43.346 meV
X level 2: -2.964 eV from Gamma top, X4, degeneracy 2, splitting for unequal atoms 0.000 meV
X level 3: +1.021 eV from Gamma top, X1, degeneracy 2, splitting for unequal atoms 47.105 meV
X level 4: +12.162 eV from Gamma top, X4, degeneracy 2, splitting for unequal atoms 0.000 meV
X level 5: +13.110 eV from Gamma top, X2, degeneracy 2, splitting for unequal atoms 39.300 meV
X level 6: +13.353 eV from Gamma top, X3, degeneracy 2, splitting for unequal atoms 0.000 meV
X level 7: +14.627 eV from Gamma top, X1, degeneracy 2, splitting for unequal atoms 23.618 meV
W level 1: -8.192 eV from Gamma top, W1, degeneracy 2
W level 2: -3.963 eV from Gamma top, W2, degeneracy 2
W level 3: +4.715 eV from Gamma top, W2, degeneracy 2
W level 4: +5.898 eV from Gamma top, W1, degeneracy 2
odd form factor used for unequal atoms: 20 meV
largest shift, cutoff 36 to 50 units: 0.647 meV
X level 2 without fractional phases, multiplicities: X1 0.000, X2 0.000, X3 0.500, X4 0.500
X level 1 with ordinary point-group characters, multiplicities: 0.500 0.500 0.500 0.500 0.000 0.000 0.000 0.000 0.000 0.000
spin-orbit (lower cutoff, X shift not converged): Gamma splitting 40.3 meV, largest shift of X levels 1-3 0.16 meV
thermal smearing, mean-square displacement 6e-05 nm^2: largest shift 166.3 meV
nonlocal s term of 0.5 eV: largest shift 552 meV
form factors changed by 0.1 eV: largest shift 197 meV
thermal energy at 300 K: 25.9 meV; smallest spacing of X levels 1-7: 0.243 eV
every check passed
```
